**Glaser's bell-shaped lens: closed formulas against direct integration**

For the axial field $B_0/(1+z^2/a^2)$, with peak $B_0$, half-width $a$, electron momentum $p$, $k=eB_0a/(2p)$ and $\omega=\sqrt{1+k^2}$, the asymptotic focal length is $f=-a\omega/\sin\pi\omega$. The real focal length is $f_1=a/\sin(\pi/\omega)$, and the real focus lies at $z_1=-a\cot(\pi/\omega)$. The program integrates the paraxial equation for five excitations and asserts that the focal lengths, foci and principal planes agree with the formulas; it also asserts that at $k^2=3$ the ray leaves parallel and, in the rotating frame, inverted; in the laboratory the beam is also turned by $k\pi$, about 312 degrees. Further assertions cover the thin-lens integral, the first relative correction $-3k^2/4$ to $1/f$, and the $k^8$ term that first separates $1/f_1$ from $1/f$. Full Lorentz-force trajectories, in an off-axis field whose divergence and curl are asserted to vanish at a sample point, confirm the rotating-frame solution near the axis and the cubic growth of spherical aberration. For 100 keV, 0.10 T and 10 mm the output gives $f=37.05$ mm, against 31.79 mm for the thin lens. It also lists the effects of a Gaussian field shape, spherical and chromatic aberration, diffraction and smooth space charge; the Gaussian, diffraction and space-charge values have no assertions of their own, and the last is only an estimate.

## Check in Python

```python
"""
Result under test: paraxial electron optics of Glaser's bell-shaped field
    B(z) = B0 / (1 + z^2/a^2),  k = e B0 a / (2 p),  omega = sqrt(1 + k^2).
A ray entering parallel to the axis at unit height is, in the rotating frame,
    R = sin(omega phi) / (omega sin phi),   z = -a cot(phi),
with asymptotic focal length  f  = -a omega / sin(pi omega),
real focal length             f1 =  a / sin(pi/omega),
real focus                    z1 = -a cot(pi/omega),
and weak-lens limit           1/f = pi k^2 / (2 a).
B0: peak field, a: half-width at half maximum, p: electron momentum.
Inside the functions lengths are in units of a and momenta in units of p.
"""
import math
import cmath
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import jn_zeros


def omega_of(k):
    return math.sqrt(1 + k * k)


def focal_asymptotic(k):
    w = omega_of(k)
    return -w / math.sin(math.pi * w)


def focus_asymptotic(k):
    w = omega_of(k)
    return w / math.tan(math.pi * w)


def principal_plane(k):
    w = omega_of(k)
    return w / math.tan(math.pi * w / 2)


def focal_real(k):
    return 1 / math.sin(math.pi / omega_of(k))


def focus_real(k):
    return -1 / math.tan(math.pi / omega_of(k))


def glaser_ray(z, k):
    """Height and slope of the analytic ray with unit entry height."""
    w = omega_of(k)
    phi = math.atan2(1.0, -z)
    u, du = math.sin(w * phi) / w, math.cos(w * phi)
    return u / math.sin(phi), du * math.sin(phi) - u * math.cos(phi)


def integrate_paraxial(strength):
    """Integrate R'' = -strength(z) R for a parallel incoming ray.
    Segments by decade keep the solver from stepping over the lens."""
    edges = [-1e4, -1e3, -1e2, -10.0, 10.0, 1e2, 1e3, 1e4]
    y, crossing = [1.0, 0.0], None
    for lo, hi in zip(edges[:-1], edges[1:]):
        sol = solve_ivp(lambda z, s: [s[1], -strength(z) * s[0]], (lo, hi), y,
                        method="DOP853", rtol=1e-11, atol=1e-13,
                        max_step=(hi - lo) / 20, events=lambda z, s: s[0])
        assert sol.success
        if crossing is None and len(sol.t_events[0]):
            crossing = (sol.t_events[0][0], sol.y_events[0][0][1])
        y = sol.y[:, -1]
    return y[0], y[1], crossing, edges[-1]


def bell_strength(k):
    return lambda z: k * k / (1 + z * z) ** 2


def off_axis_field(r2, z):
    """Bz and Br/r of the field continuing the bell profile off the axis,
    for unit peak field; r2 is the squared distance from the axis."""
    c = 1 - 1j * z
    s = cmath.sqrt(c * c - r2)
    return (1 / s).real, -(1j / (s * (s + c))).real


def lorentz_trace(k, r_in, z_end, z_start=-100.0):
    """Full Lorentz-force trajectory, returned as x+iy in the rotating frame."""
    height, slope = glaser_ray(z_start, k)
    wp = r_in * (slope + 1j * k / (1 + z_start ** 2) * height)
    norm = math.sqrt(1 + abs(wp) ** 2)

    def rhs(z, s):
        x, y, px, py = s
        pz = math.sqrt(1 - px * px - py * py)
        bz, g = off_axis_field(x * x + y * y, z)
        bz, bx, by = 2 * k * bz, 2 * k * g * x, 2 * k * g * y
        return [px / pz, py / pz,
                -(py * bz - pz * by) / pz, -(pz * bx - px * bz) / pz]

    sol = solve_ivp(rhs, (z_start, z_end),
                    [r_in * height, 0.0, wp.real / norm, wp.imag / norm],
                    method="DOP853", rtol=1e-11, atol=1e-15, max_step=0.5)
    assert sol.success
    turn = k * (math.atan(z_end) - math.atan(z_start))
    return complex(sol.y[0, -1], sol.y[1, -1]) * cmath.exp(-1j * turn)


# --- Paraxial equation integrated directly against the closed formulas ---
table = []
for k2 in (0.05, 0.2, 1.0, 2.0, 4.0):
    k = math.sqrt(k2)
    r_end, slope, (z_cross, s_cross), z_last = integrate_paraxial(bell_strength(k))
    f_num = -1 / slope
    zf_num = z_last - r_end / slope
    assert abs(f_num / focal_asymptotic(k) - 1) < 1e-5
    # the outgoing line is read at finite z, an error of order k^2/z_last
    assert abs(zf_num - focus_asymptotic(k)) < 2e-3
    assert abs((zf_num - f_num) - principal_plane(k)) < 2e-3
    assert abs(z_cross - focus_real(k)) < 1e-5 * (1 + abs(z_cross))
    assert abs(-1 / s_cross / focal_real(k) - 1) < 1e-5
    table.append((k2, focal_asymptotic(k), f_num, 2 / (math.pi * k2),
                  focal_real(k), focus_real(k)))

# Telescopic case: parallel in, parallel out and inverted in the rotating frame,
# real focus at centre
r_tel, slope_tel, (z_tel, _), _ = integrate_paraxial(bell_strength(math.sqrt(3)))
assert abs(slope_tel) < 1e-6 and abs(r_tel + 1) < 1e-3 and abs(z_tel) < 1e-5

# --- Weak-lens limit: field integral and first correction ---
thin_integral = quad(bell_strength(1.0), -np.inf, np.inf)[0]
assert abs(thin_integral - math.pi / 2) < 1e-8
k2_weak = 0.01
slope_weak = integrate_paraxial(bell_strength(math.sqrt(k2_weak)))[1]
correction = (-slope_weak / (thin_integral * k2_weak) - 1) / k2_weak
assert abs(correction + 0.75) < 0.005   # next order contributes about 0.002

mp.mp.dps = 50
inverse_f = lambda q: -mp.sin(mp.pi * mp.sqrt(1 + q)) / mp.sqrt(1 + q)
inverse_f1 = lambda q: mp.sin(mp.pi / mp.sqrt(1 + q))
coef = mp.taylor(inverse_f, 0, 2)
assert abs(coef[1] - mp.pi / 2) < 1e-8 and abs(coef[2] + 3 * mp.pi / 8) < 1e-8
gap = mp.taylor(lambda q: inverse_f1(q) - inverse_f(q), 0, 4)
assert max(abs(g) for g in gap[:4]) < 1e-7
assert abs(gap[4] - mp.pi ** 3 / 48) < 1e-6

# --- Off-axis field obeys Maxwell's equations (finite differences) ---
h, rt, zt = 1e-4, 0.3, 0.4
b_z = lambda r, z: off_axis_field(r * r, z)[0]
b_r = lambda r, z: r * off_axis_field(r * r, z)[1]
div = (((rt + h) * b_r(rt + h, zt) - (rt - h) * b_r(rt - h, zt)) / rt
       + b_z(rt, zt + h) - b_z(rt, zt - h)) / (2 * h)
curl = (b_r(rt, zt + h) - b_r(rt, zt - h)
        - b_z(rt + h, zt) + b_z(rt - h, zt)) / (2 * h)
assert abs(div) < 1e-6 and abs(curl) < 1e-6
assert abs(b_z(0.0, zt) - 1 / (1 + zt ** 2)) < 1e-12

# --- Worked example: final lens of an electron-beam writer ---
energy_eV, B0, a = 100e3, 0.1, 10e-3
entry_radius, spread_eV, current = 0.1e-3, 1.0, 10e-9
e, m, c = const.e, const.m_e, const.c
rest_eV = m * c ** 2 / e


def momentum(E):
    return e / c * math.sqrt(E * (E + 2 * rest_eV))


def excitation(E):
    return e * B0 * a / (2 * momentum(E))


k = excitation(energy_eV)
w = omega_of(k)
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
E_au = energy_eV / hartree_eV
p_au = math.sqrt(2 * E_au + (E_au * const.fine_structure) ** 2)
B_au = B0 * e * bohr ** 2 / const.hbar
a_au = a / bohr
assert abs(B_au * a_au / (2 * p_au) / k - 1) < 1e-7

# Full Lorentz force near the axis against the rotating-frame solution
for z_test in (0.0, 2.0):
    traced = lorentz_trace(k, 1e-4, z_test) / 1e-4
    assert abs(traced - glaser_ray(z_test, k)[0]) < 1e-6

mm = 1e3 * a
f_exact, f_real = focal_asymptotic(k) * mm, focal_real(k) * mm
z_real = focus_real(k) * mm
f_thin = mm / (thin_integral * k * k)
f_second = f_thin * (1 + 0.75 * k * k)
f_numeric = -mm / integrate_paraxial(bell_strength(k))[1]
assert abs(f_numeric / f_exact - 1) < 1e-5

# Same peak and half-width, but Gaussian tails
gauss = lambda z: k * k * math.exp(-2 * math.log(2) * z * z)
_, slope_g, (z_gauss, _), _ = integrate_paraxial(gauss)

# Nonrelativistic momentum
k_nr = e * B0 * a / (2 * math.sqrt(2 * m * e * energy_eV))

# Spherical aberration from full trajectories at the paraxial focus
alpha = entry_radius / (focal_real(k) * a)
miss = lorentz_trace(k, entry_radius / a, focus_real(k))
miss2 = lorentz_trace(k, 2 * entry_radius / a, focus_real(k))
assert miss.real < 0                       # outer ray has already crossed
assert abs(abs(miss2) / abs(miss) - 8) < 0.1   # cubic growth
sph_nm = abs(miss) * a * 1e9
Cs_mm = abs(miss) * mm / alpha ** 3

# Chromatic blur, with the focus shift checked by a full trajectory
dE = 100.0
dz_dE = (focus_real(excitation(energy_eV + dE))
         - focus_real(excitation(energy_eV - dE))) / (2 * dE)
off_energy = abs(lorentz_trace(excitation(energy_eV + dE), 1e-4, focus_real(k)))
assert abs(off_energy / 1e-4 / (dz_dE * dE / focal_real(k)) - 1) < 0.01
chrom_nm = alpha * dz_dE * spread_eV * a * 1e9

# Diffraction: first dark ring of a round aperture
wavelength = const.h / momentum(energy_eV)
airy = jn_zeros(1, 1)[0] / (2 * math.pi)
diff_nm = airy * wavelength / alpha * 1e9

# Smooth space charge of a uniform converging beam, edge ray
gamma = 1 + energy_eV / rest_eV
speed = momentum(energy_eV) / (gamma * m)
perveance = e * current / (2 * math.pi * const.epsilon_0 * m * (gamma * speed) ** 3)
charge_nm = perveance * focal_real(k) * a / alpha * 1e9
spacing_mm = e * speed / current * 1e3

print("k^2 | f/a formula | f/a integrated | f/a thin | f1/a | z1/a")
for row in table:
    print("%.2f | %.5f | %.5f | %.5f | %.5f | %.5f" % row)
print(f"k^2=3: outgoing height/entry height = {r_tel:.4f}, |slope|*a/r0 = {abs(slope_tel):.1e}")
print(f"first weak-lens correction, integrated at k^2={k2_weak}: {correction:.4f} k^2")
print(f"Taylor coefficients of a/f in k^2: {float(coef[1]):.5f}, {float(coef[2]):.5f}")
print(f"k^8 coefficient of a/f1 - a/f: {float(gap[4]):.5f}")
print(f"beam energy = {energy_eV/1e3:.0f} keV")
print(f"peak field B0 = {B0:.2f} T")
print(f"half-width a = {mm:.1f} mm")
print(f"momentum p = {p_au:.3f} a.u.")
print(f"peak field = {B_au:.4e} a.u.")
print(f"half-width = {a_au:.4e} a.u.")
print(f"coil excitation = {math.pi*a*B0/const.mu_0:.0f} ampere-turns")
print(f"k = {k:.5f}, k^2 = {k*k:.5f}, omega = {w:.5f}")
print(f"thin-lens focal length = {f_thin:.3f} mm")
print(f"thin lens with first correction = {f_second:.3f} mm")
print(f"exact asymptotic focal length f = {f_exact:.3f} mm")
print(f"f by direct integration = {f_numeric:.3f} mm")
print(f"f converted = {f_exact*1e7:.4e} angstrom")
print(f"thin-lens error relative to f = {100*(f_thin/f_exact-1):.2f} %")
print(f"real focal length f1 = {f_real:.3f} mm")
print(f"asymptotic focus z_F = {focus_asymptotic(k)*mm:.3f} mm")
print(f"principal plane z_H = {principal_plane(k)*mm:.3f} mm")
print(f"real focus z1 = {z_real:.3f} mm")
print(f"rotation up to real focus = {math.degrees(k*math.pi/w):.2f} degrees")
print(f"rotation through whole field = {math.degrees(k*math.pi):.2f} degrees")
print(f"f with Gaussian tails = {-mm/slope_g:.3f} mm")
print(f"real focus with Gaussian tails = {z_gauss*mm:.3f} mm")
print(f"real focus with nonrelativistic p = {focus_real(k_nr)*mm:.3f} mm")
print(f"entry radius = {entry_radius*1e3:.2f} mm")
print(f"convergence half-angle = {alpha*1e3:.3f} mrad")
print(f"spherical aberration radius at z1 = {sph_nm:.3f} nm")
print(f"spherical coefficient (radius/angle^3) = {Cs_mm:.1f} mm")
print(f"ratio of radii for doubled entry radius = {abs(miss2)/abs(miss):.3f}")
print(f"energy spread = {spread_eV:.1f} eV")
print(f"focus shift for this spread = {dz_dE*spread_eV*a*1e9:.1f} nm")
print(f"chromatic blur radius = {chrom_nm:.3f} nm")
print(f"electron wavelength = {wavelength*1e9:.6f} nm")
print(f"diffraction radius (first dark ring) = {diff_nm:.3f} nm")
print(f"beam current = {current*1e9:.0f} nA")
print(f"mean axial electron spacing = {spacing_mm:.3f} mm")
print(f"smooth space-charge displacement = {charge_nm:.4f} nm")
print("finished without a failed check")
```

It prints:

```
k^2 | f/a formula | f/a integrated | f/a thin | f1/a | z1/a
0.05 | 13.22118 | 13.22118 | 12.73240 | 13.22055 | 13.18267
0.20 | 3.70864 | 3.70864 | 3.18310 | 3.69934 | 3.56161
1.00 | 1.46717 | 1.46717 | 0.63662 | 1.25677 | 0.76122
2.00 | 2.32230 | 2.32230 | 0.31831 | 1.03027 | 0.24790
4.00 | -3.31029 | -3.31029 | 0.15915 | 1.01391 | -0.16737
k^2=3: outgoing height/entry height = -1.0000, |slope|*a/r0 = 2.6e-12
first weak-lens correction, integrated at k^2=0.01: -0.7479 k^2
Taylor coefficients of a/f in k^2: 1.57080, -1.17810
k^8 coefficient of a/f1 - a/f: 0.64596
beam energy = 100 keV
peak field B0 = 0.10 T
half-width a = 10.0 mm
momentum p = 89.828 a.u.
peak field = 4.2544e-07 a.u.
half-width = 1.8897e+08 a.u.
coil excitation = 2500 ampere-turns
k = 0.44750, k^2 = 0.20026, omega = 1.09556
thin-lens focal length = 31.790 mm
thin lens with first correction = 36.565 mm
exact asymptotic focal length f = 37.046 mm
f by direct integration = 37.046 mm
f converted = 3.7046e+08 angstrom
thin-lens error relative to f = -14.19 %
real focal length f1 = 36.953 mm
asymptotic focus z_F = 35.389 mm
principal plane z_H = -1.657 mm
real focus z1 = 35.574 mm
rotation up to real focus = 73.52 degrees
rotation through whole field = 80.55 degrees
f with Gaussian tails = 36.801 mm
real focus with Gaussian tails = 36.228 mm
real focus with nonrelativistic p = 32.656 mm
entry radius = 0.10 mm
convergence half-angle = 2.706 mrad
spherical aberration radius at z1 = 3.028 nm
spherical coefficient (radius/angle^3) = 152.8 mm
ratio of radii for doubled entry radius = 8.001
energy spread = 1.0 eV
focus shift for this spread = 355.8 nm
chromatic blur radius = 0.963 nm
electron wavelength = 0.003701 nm
diffraction radius (first dark ring) = 0.834 nm
beam current = 10 nA
mean axial electron spacing = 2.633 mm
smooth space-charge displacement = 0.0569 nm
finished without a failed check
```
